# Why stretched H2 has a polarizability maximum absent in restricted Hartree-Fock: a numerical check

```python
# RESULT UNDER TEST: the parallel polarizability alpha of H2 has a maximum
# near R = 3.4 bohr and tends to 9, while restricted Hartree-Fock (RHF) grows
# roughly as R^2, because RHF keeps an ionic weight of one half.
# Three-state model: alpha_CI = 2 D^2 w / gap, alpha_RHF = D^2/(2t + U - 2K),
# w = (1 - U/sqrt(U^2+16t^2))/2, gap = U/2 - 2K + sqrt(U^2+16t^2)/2.
# t: hopping, U: ionic minus covalent energy, K: exchange integral,
# D: dipole element between the two ionic states, w: ionic weight.
# Real-space split: q = N(z>0) - N(z<0); transfer part = (R/2) dq/dF.
# Atomic units; the field F is taken to push electrons towards +z.
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, ao2mo, fci

BASIS = "aug-cc-pvtz"


def make_h2(R, basis):
    return gto.M(atom=[["H", (0, 0, -R / 2)], ["H", (0, 0, R / 2)]],
                 unit="Bohr", basis=basis, verbose=0)


def orthonormal_integrals(mol):
    S = mol.intor("int1e_ovlp")
    s, v = np.linalg.eigh(S)
    X = (v / np.sqrt(s)) @ v.T
    h = X @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ X
    z = X @ mol.intor("int1e_r")[2] @ X
    eri = ao2mo.full(mol.intor("int2e", aosym="s8"), X)
    return S, X, h, z, ao2mo.restore(1, eri, len(S))


def angular_labels(mol):
    ls, ms = [], []
    for shell in range(mol.nbas):
        l = mol.bas_angular(shell)
        order = [1, -1, 0] if l == 1 else list(range(-l, l + 1))
        for _ in range(mol.bas_nctr(shell)):
            ls += [l] * len(order)
            ms += order
    return np.array(ls), np.array(ms)


def one_electron_atom(mol):
    """1s vector and polarizability of one electron in the given basis."""
    S = mol.intor("int1e_ovlp")
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    e, c = eigh(h, S)
    d = c.T @ mol.intor("int1e_r")[2] @ c[:, 0]
    return c[:, 0], 2 * np.sum(d[1:]**2 / (e[1:] - e[0]))


def half_space_sign(mol, R, S):
    """AO matrix of sign(z), from quadrature over the half space z > 0."""
    x, w = np.polynomial.legendre.leggauss(48)
    x, w = (x + 1) / 2, w / 2
    L = 16.0
    zs = np.concatenate([R / 2 - R / 2 * x**2, R / 2 + L * x**2])
    wz = np.concatenate([R * x * w, 2 * L * x * w])
    rho, wr = L * x**2, L * x**2 * 2 * L * x * w
    ang = np.arange(8) * np.pi / 4
    Z, P, A = np.meshgrid(zs, rho, ang, indexing="ij")
    weight = (wz[:, None, None] * wr[None, :, None]
              * np.full(8, np.pi / 4)[None, None, :]).ravel()
    pts = np.column_stack([(P * np.cos(A)).ravel(),
                           (P * np.sin(A)).ravel(), Z.ravel()])
    ao = mol.eval_gto("GTOval_sph", pts)
    return 2 * ao.T @ (ao * weight[:, None]) - S


def closed_shell_orbital(h, eri, N, space):
    """Minimize N<h> + N^2/4 (phi phi|phi phi) within the given space."""
    phi = space @ np.linalg.eigh(space.T @ h @ space)[1][:, 0]
    dens = np.outer(phi, phi)
    for _ in range(500):
        F = h + 0.5 * N * np.tensordot(eri, dens, 2)
        e, v = np.linalg.eigh(space.T @ F @ space)
        phi = space @ v[:, 0]
        new = np.outer(phi, phi)
        change = abs(new - dens).max()
        dens = 0.5 * (dens + new)
        if change < 1e-11:
            break
    else:
        raise RuntimeError("orbital iteration did not converge")
    J = np.tensordot(eri, new, 2)
    return phi, e[0], N * phi @ h @ phi + N**2 / 4 * phi @ J @ phi


def pair_operator(one, P, Q, norm):
    """Sum of a one-electron operator over two electrons, singlet pairs."""
    d = np.eye(len(one))
    p, q = P[:, None], Q[:, None]
    m = (one[p, P] * d[q, Q] + d[p, P] * one[q, Q]
         + one[p, Q] * d[q, P] + d[p, Q] * one[q, P])
    return m / norm


def analyse(R, basis):
    mol = make_h2(R, basis)
    S, X, h, z, eri = orthonormal_integrals(mol)
    sgn = X @ half_space_sign(mol, R, S) @ X
    ls, ms = angular_labels(mol)
    out = {}
    # full configuration interaction in the Sigma+ singlet space
    P, Q = np.triu_indices(len(h))
    keep = ms[P] == ms[Q]
    P, Q = P[keep], Q[keep]
    f = np.sqrt(1.0 + (P == Q))
    norm = np.outer(f, f)
    p, q = P[:, None], Q[:, None]
    H = pair_operator(h, P, Q, norm)
    H += (eri[p, P, q, Q] + eri[p, Q, q, P]) / norm
    E, V = np.linalg.eigh(H)
    g = V[:, 0]
    b = pair_operator(z, P, Q, norm) @ g
    x = V[:, 1:] @ ((V[:, 1:].T @ b) / (E[1:] - E[0]))
    charge = pair_operator(sgn, P, Q, norm) @ g
    assert abs(g @ charge) < 1e-4      # symmetry: quadrature check
    out["ci"] = 2 * b @ x
    out["ci_transfer"] = R / 2 * 2 * charge @ x
    C = np.zeros_like(h)
    C[P, Q] = C[Q, P] = g / np.where(P == Q, 1.0, np.sqrt(2))
    out["ionic"] = (1 + np.sum((C @ sgn) * (sgn @ C))) / 2
    # RHF and its coupled response, sigma orbitals only
    s = np.where(ms == 0)[0]
    hs, zs, ss = (a[np.ix_(s, s)] for a in (h, z, sgn))
    es = eri[np.ix_(s, s, s, s)]
    half = len(s) // 2
    parity = np.diag((-1.0)**ls[s[:half]])
    gerade = np.vstack([np.eye(half), parity]) / np.sqrt(2)
    phi, eps, _ = closed_shell_orbital(hs, es, 2, gerade)
    proj = np.eye(len(s)) - np.outer(phi, phi)
    J = np.tensordot(es, np.outer(phi, phi), 2)
    K = np.einsum("iajb,i,j->ab", es, phi, phi)
    M = proj @ (hs + J - eps * np.eye(len(s)) + 2 * K) @ proj
    xr = np.linalg.solve(M + np.outer(phi, phi), proj @ zs @ phi)
    out["rhf"] = 4 * phi @ zs @ xr
    out["rhf_transfer"] = R / 2 * 4 * phi @ ss @ xr
    out["rhf_ionic"] = (1 + (phi @ ss @ phi)**2) / 2
    # two-orbital model from free-atom 1s orbitals
    v = one_electron_atom(gto.M(atom="H 0 0 0", spin=1, basis=basis,
                                verbose=0))[0]
    root = X @ S
    n = len(v)
    ab = np.column_stack([root[:, :n] @ v, root[:, n:] @ v])[s]
    o, u = np.linalg.eigh(ab.T @ ab)
    T = ab @ (u / np.sqrt(o)) @ u.T
    h2, z2 = T.T @ hs @ T, T.T @ zs @ T
    e2 = np.einsum("pqrs,pi,qj,rk,sl->ijkl", es, T, T, T, T,
                   optimize=True)
    t = -(h2[0, 1] + e2[0, 0, 0, 1])
    U = e2[0, 0, 0, 0] - e2[0, 0, 1, 1]
    Kx = e2[0, 1, 0, 1]
    D = 2 * abs(z2[0, 0])
    root_term = np.sqrt(U**2 + 16 * t**2)
    w = (1 - U / root_term) / 2
    gap = U / 2 - 2 * Kx + root_term / 2
    out.update(t=t, U=U, K=Kx, D=D, w=w, gap=gap, h2=h2, z2=z2, e2=e2)
    out["m_ci"] = 2 * D**2 * w / gap
    out["m_rhf"] = D**2 / (2 * t + U - 2 * Kx)
    return out


def maximum(R, y):
    c = CubicSpline(R, y)
    r = c.derivative().roots(extrapolate=False)
    r = r[np.argmax(c(r))]
    return float(r), float(c(r))


# hydrogen atom: exact first-order function and polarizability
r = sp.symbols("r", positive=True)
first = r * (1 + r / 2) * sp.exp(-r)
left = (-(sp.diff(first, r, 2) + 2 * sp.diff(first, r) / r
          - 2 * first / r**2) / 2 - first / r + first / 2)
assert sp.simplify(left - r * sp.exp(-r)) == 0
alpha_H = sp.Rational(8, 3) * sp.integrate(
    sp.expand(r**3 * r * (1 + r / 2)) * sp.exp(-2 * r), (r, 0, sp.oo))
assert alpha_H == sp.Rational(9, 2)
alpha_H = float(alpha_H)
atom = gto.M(atom="H 0 0 0", spin=1, basis=BASIS, verbose=0)
alpha_basis = one_electron_atom(atom)[1]
assert abs(alpha_basis - alpha_H) < 0.06

# molecule along the dissociation path
Rs = np.array([1.0, 1.4, 2.0, 2.5, 2.8, 3.0, 3.2, 3.4, 3.6, 3.8,
               4.2, 5.0, 6.0, 8.0, 10.0, 12.0])
data = [analyse(R, BASIS) for R in Rs]
col = {k: np.array([d[k] for d in data]) for k in data[0]
       if np.isscalar(data[0][k])}
at = {float(R): d for R, d in zip(Rs, data)}
R_peak, a_peak = maximum(Rs, col["ci"])
R_tr, a_tr = maximum(Rs, col["ci_transfer"])
R_mod, a_mod = maximum(Rs, col["m_ci"])
transfer_at_peak = float(CubicSpline(Rs, col["ci_transfer"])(R_peak))
rest_at_peak = a_peak - transfer_at_peak
assert abs(R_peak - 3.4) < 0.2
assert np.all(np.diff(col["ci"][Rs < R_peak]) > 0)
assert np.all(np.diff(col["ci"][Rs > R_peak]) < 0)
assert np.all(np.diff(col["rhf"]) > 0)
assert rest_at_peak < 2 * alpha_H < a_peak
assert col["ci_transfer"][-1] < 0.01 * col["ci"][-1]
assert np.all(np.diff(col["ionic"]) < 0) and col["ionic"][-1] < 1e-2
assert np.allclose(col["rhf_ionic"], 0.5, atol=1e-6)

# transfer part that two independent polarized atoms would show
d0 = R_peak / 2
crossing = 2 * quad(lambda y: y * (y**2 - d0**2) * (1 + y / 2)
                    * np.exp(-2 * y), d0, 40)[0]
tail_part = R_peak / 2 * 4 * crossing

# model formulas against finite fields acting on the actual integrals
m = at[3.4]


def model_hamiltonian(F):
    one, I2 = m["h2"] - F * m["z2"], np.eye(2)
    rep = m["e2"].transpose(0, 2, 1, 3).reshape(4, 4)
    return np.kron(one, I2) + np.kron(I2, one) + rep


def determinant_minimum(F):
    H4 = model_hamiltonian(F)

    def energy(angle):
        orb = np.array([np.cos(angle), np.sin(angle)])
        pair = np.kron(orb, orb)
        return pair @ H4 @ pair
    return minimize_scalar(energy, bounds=(0.3, 1.27), method="bounded",
                           options={"xatol": 1e-10}).fun


F = 5e-4
ff_ci = -2 * (np.linalg.eigvalsh(model_hamiltonian(F))[0]
              - np.linalg.eigvalsh(model_hamiltonian(0))[0]) / F**2
ff_rhf = -2 * (determinant_minimum(F) - determinant_minimum(0)) / F**2
assert abs(ff_ci / m["m_ci"] - 1) < 1e-3
assert abs(ff_rhf / m["m_rhf"] - 1) < 1e-3
# counterfactual: ionic weight frozen at one half leaves no maximum
assert np.all(np.diff(col["D"]**2 / col["gap"]) > 0)
assert 1.4 < R_mod < 5.0
far = at[8.0]
weak = 8 * far["t"]**2 * far["D"]**2 / far["U"]**3
assert abs(weak / far["m_ci"] - 1) < 0.05

# response code against independent finite-field runs, smaller basis
small = analyse(3.4, "aug-cc-pvdz")
mol = make_h2(3.4, "aug-cc-pvdz")
h0 = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
zao = mol.intor("int1e_r")[2]


def field_energies(F):
    hF = h0 - F * zao
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad = 1e-13, 1e-7
    mf.get_hcore = lambda *args: hF
    e_rhf = mf.kernel()
    c = mf.mo_coeff
    e_ci = fci.direct_spin1.kernel(c.T @ hF @ c, ao2mo.full(mol, c),
                                   c.shape[1], 2, conv_tol=1e-13)[0]
    return np.array([e_rhf, e_ci])


F = 1e-3
ff = -2 * (field_energies(F) - field_energies(0.0)) / F**2
assert abs(ff[0] / small["rhf"] - 1) < 2e-3
assert abs(ff[1] / small["ci"] - 1) < 2e-3

# long range, true state: two mutually enhancing induced dipoles
ghost = gto.M(atom=[["H", (0, 0, -5.0)], ["ghost-H", (0, 0, 5.0)]],
              unit="Bohr", spin=1, basis=BASIS, verbose=0)
a_ghost = one_electron_atom(ghost)[1]
excess = at[10.0]["ci"] - 2 * a_ghost
dipole_law = 4 * a_ghost**2 / 10.0**3
assert abs(excess / dipole_law - 1) < 0.25

# long range, RHF: restricted atoms with fractional electron number
# (aug-cc-pVTZ is not diffuse enough for the polarizability of such an atom,
# which is about 10.6 bohr^3 with more diffuse functions)
_, _, ha, za, ea = orthonormal_integrals(atom)


def atom_energy(N, F=0.0):
    return closed_shell_orbital(ha - F * za, ea, N, np.eye(len(ha)))[2]


dN, F = 0.02, 2e-3
E1 = atom_energy(1.0)
curvature = (atom_energy(1 + dN) + atom_energy(1 - dN) - 2 * E1) / dN**2
a_frac = -2 * (atom_energy(1.0, F) - E1) / F**2
rhf_law = 12.0**2 / (2 * curvature - 1 / 12.0) + 2 * a_frac
assert abs(at[12.0]["rhf"] / rhf_law - 1) < 0.06

a0 = physical_constants["Bohr radius"][0] * 1e10
print("H2, basis", BASIS, "; R in bohr, alpha in bohr^3")
print("CI = full CI; tr = transfer part; Pion = ionic weight")
print("    R   CI     CI_tr  CI_rest  Pion    RHF     RHF_tr")
for R, d in zip(Rs, data):
    print(f"{R:5.1f} {d['ci']:7.3f} {d['ci_transfer']:7.3f}"
          f" {d['ci'] - d['ci_transfer']:7.3f} {d['ionic']:7.4f}"
          f" {d['rhf']:8.3f} {d['rhf_transfer']:8.3f}")
print(f"RHF ionic weight at R=3.4: {at[3.4]['rhf_ionic']:.4f}")
print(f"CI maximum: R = {R_peak:.2f} bohr, alpha = {a_peak:.2f} bohr^3")
print(f"  the same maximum: {a_peak * a0**3:.3f} angstrom^3")
print(f"  transfer part there: {transfer_at_peak:.2f} bohr^3")
print(f"  remainder there: {rest_at_peak:.2f} bohr^3")
print(f"  independent-atom tails there: {tail_part:.2f} bohr^3")
print(f"transfer maximum: R = {R_tr:.2f} bohr, {a_tr:.2f} bohr^3")
print("Model: t, U, K, gap in hartree; D in bohr; alpha in bohr^3")
print("   R     t       U      K       D      w       gap    CI     RHF")
for R in (1.4, 2.0, 2.5, 3.4, 5.0, 6.0, 8.0):
    d = at[R]
    print(f"{R:4.1f} {d['t']:8.5f} {d['U']:6.4f} {d['K']:7.5f}"
          f" {d['D']:6.3f} {d['w']:8.6f} {d['gap']:6.4f}"
          f" {d['m_ci']:6.3f} {d['m_rhf']:7.3f}")
print(f"model CI maximum: R = {R_mod:.2f} bohr, {a_mod:.2f} bohr^3")
print(f"finite field, model R=3.4: CI {ff_ci:.3f}, RHF {ff_rhf:.3f} bohr^3")
print(f"weak-hopping formula, R=8: {weak:.5f} bohr^3")
print(f"model CI formula, R=8: {far['m_ci']:.5f} bohr^3")
print(f"H atom alpha: exact {alpha_H:.4f}, basis {alpha_basis:.4f} bohr^3")
print(f"two exact H atoms: {2 * alpha_H * a0**3:.3f} angstrom^3")
print(f"aug-cc-pVDZ, R=3.4: CI {small['ci']:.3f},"
      f" RHF {small['rhf']:.3f} bohr^3")
print(f"  by finite field: CI {ff[1]:.3f}, RHF {ff[0]:.3f} bohr^3")
print(f"R=10 excess over two atoms: {excess:.4f} bohr^3")
print(f"  induced-dipole law: {dipole_law:.4f} bohr^3")
print(f"restricted atom in this basis: E'' = {curvature:.4f} hartree,"
      f" alpha = {a_frac:.3f} bohr^3")
print(f"R=12 RHF law: {rhf_law:.2f}, computed {at[12.0]['rhf']:.2f} bohr^3")
print("every check passed")
```

Running it gives:

```
H2, basis aug-cc-pvtz ; R in bohr, alpha in bohr^3
CI = full CI; tr = transfer part; Pion = ionic weight
    R   CI     CI_tr  CI_rest  Pion    RHF     RHF_tr
  1.0   4.115   1.591   2.523  0.4476    4.035    1.580
  1.4   6.401   3.134   3.267  0.4252    6.446    3.203
  2.0  10.978   6.582   4.396  0.3753   11.916    7.348
  2.5  15.011   9.845   5.167  0.3175   18.427   12.729
  2.8  16.911  11.392   5.519  0.2763   23.249   16.886
  3.0  17.760  12.047   5.712  0.2469   26.850   20.053
  3.2  18.203  12.323   5.880  0.2171   30.755   23.535
  3.4  18.233  12.200   6.032  0.1876   34.956   27.326
  3.6  17.889  11.712   6.177  0.1594   39.444   31.418
  3.8  17.254  10.931   6.323  0.1335   44.206   35.800
  4.2  15.511   8.881   6.630  0.0902   54.500   45.385
  5.0  12.240   4.969   7.271  0.0382   77.811   67.489
  6.0  10.176   2.230   7.946  0.0131  111.293   99.804
  8.0   9.211   0.509   8.702  0.0019  190.593  177.583
 10.0   9.059   0.104   8.955  0.0003  285.375  271.338
 12.0   9.007   0.016   8.991  0.0000  394.583  380.179
RHF ionic weight at R=3.4: 0.5000
CI maximum: R = 3.31 bohr, alpha = 18.27 bohr^3
  the same maximum: 2.707 angstrom^3
  transfer part there: 12.30 bohr^3
  remainder there: 5.97 bohr^3
  independent-atom tails there: 3.60 bohr^3
transfer maximum: R = 3.24 bohr, 12.33 bohr^3
Model: t, U, K, gap in hartree; D in bohr; alpha in bohr^3
   R     t       U      K       D      w       gap    CI     RHF
 1.4  0.31106 0.2804 0.00988  2.128 0.390084 0.7581  4.660   5.130
 2.0  0.20163 0.3032 0.00833  2.470 0.324035 0.5658  6.988   8.844
 2.5  0.14285 0.3247 0.00668  2.814 0.252959 0.4776  8.386  13.260
 3.4  0.07812 0.3653 0.00374  3.538 0.120042 0.4155  7.232  24.348
 5.0  0.02630 0.4291 0.00083  5.024 0.014377 0.4338  1.673  52.581
 6.0  0.01290 0.4590 0.00026  6.007 0.003129 0.4599  0.491  74.502
 8.0  0.00280 0.4996 0.00002  8.000 0.000125 0.4997  0.032 126.696
model CI maximum: R = 2.74 bohr, 8.58 bohr^3
finite field, model R=3.4: CI 7.232, RHF 24.348 bohr^3
weak-hopping formula, R=8: 0.03210 bohr^3
model CI formula, R=8: 0.03208 bohr^3
H atom alpha: exact 4.5000, basis 4.4764 bohr^3
two exact H atoms: 1.334 angstrom^3
aug-cc-pVDZ, R=3.4: CI 18.083, RHF 34.862 bohr^3
  by finite field: CI 18.084, RHF 34.862 bohr^3
R=10 excess over two atoms: 0.0863 bohr^3
  induced-dipole law: 0.0805 bohr^3
restricted atom in this basis: E'' = 0.2282 hartree, alpha = 8.551 bohr^3
R=12 RHF law: 403.17, computed 394.58 bohr^3
every check passed
```
